\section*{Minimum flux ratio from contact markers near a compound layer's edge}

\section*{Problem}

A piece of pure element A is joined to a piece of pure element B. Small inert markers lie in the plane of contact. On annealing, a single equiatomic compound AB grows between the two pieces until its layer is $50\ \mu\mathrm{m}$ thick. A cross-section then shows the markers inside the layer, no more than $1\ \mu\mathrm{m}$ from one of its edges.

(a) Estimate the minimum ratio of the two intrinsic fluxes, and say which element is the faster.

(b) For an Al\,|\,AlSb\,|\,Sb couple with the markers near the Al edge, find how many atoms have crossed the markers and how far the markers have moved relative to the far end of the Al piece.

(c) Decide how far the ratio can be trusted when the markers are read imperfectly, the elements dissolve a little of each other, or the layer is porous. Take rough molar volumes of 10, 18 and $35\ \mathrm{cm^3/mol}$ for Al, Sb and AlSb.

\section*{Conventions and assumptions}

Let $x$ point from A on the left to B on the right. The layer has thickness $L$, and the markers lie a distance $d$ from its A edge. Element A diffuses to the right and B to the left. Their intrinsic fluxes are measured relative to the crystal lattice of the layer, and $j_A$ and $j_B$ denote their magnitudes, both positive. Their time integrals
\begin{equation}
F_A=\int_0^t j_A\,dt',\qquad F_B=\int_0^t j_B\,dt'
\end{equation}
are the amounts per unit area that have crossed the markers, called fluences below.

The markers start in the contact plane and afterwards move with the lattice. Growth is one-dimensional, the layer is dense, its composition stays close to 1:1, and neither element dissolves noticeably in the other. The last three assumptions are relaxed in part (c). Nothing is assumed about the growth law, or about whether atoms move through the grains or along their boundaries.

\section*{Solution of (a): counting atoms}

At the start there is no B to the left of the markers. Any B found there later must have crossed them. If $V$ is the molar volume of AB, the part of the layer left of the markers holds $d/V$ moles of AB per unit area, and each mole of AB contains one mole of B. Therefore
\begin{equation}
F_B=\frac{d}{V}.
\label{FB}
\end{equation}
In the same way, there was no A to the right of the markers at the start, and the part of the layer on that side has thickness $L-d$:
\begin{equation}
F_A=\frac{L-d}{V}.
\label{FA}
\end{equation}
Dividing (\ref{FA}) by (\ref{FB}) removes the molar volume:
\begin{equation}
r\equiv\frac{F_A}{F_B}=\frac{L-d}{d}=\frac{L}{d}-1 .
\label{ratio}
\end{equation}

The ratio falls as $d$ grows, because $dr/dd=-L/d^2<0$. Over the permitted range $0<d\le 1\ \mu\mathrm{m}$ it is therefore smallest at the largest distance:
\begin{equation}
r_{\min}=\frac{50-1}{1}=49 .
\end{equation}
Over the whole growth, the slower element makes up at most $1/(1+49)=2.0\,\%$ of the atoms that cross the markers; at single moments its share may be larger. This is a lower bound on the ratio. Markers that cannot be distinguished from the edge, $d\to0$, set no upper limit.

Markers near the A edge mean that A is the faster element at the marker plane: most of the layer has been built on the far side of the markers by A that passed them. Markers near the B edge give the same number with the names exchanged. Markers in the middle, $d=L/2$, give $r=1$.

The equiatomic composition enters through the count of atoms per formula unit. For a compound $\mathrm{A}_p\mathrm{B}_q$ with molar volume $V$ per formula unit, (\ref{FB}) becomes $F_B=qd/V$ and (\ref{FA}) becomes $F_A=p(L-d)/V$, so that $r=(p/q)(L-d)/d$. The factor $p/q$ is 1 here.

\subsection*{If the flux ratio changes during growth}

If $j_A/j_B$ is constant, it equals $r$. Otherwise write $j_A=\rho(t)\,j_B$. Then
\begin{equation}
\frac{F_A}{F_B}=\frac{\int\rho\,j_B\,dt}{\int j_B\,dt},
\label{mean}
\end{equation}
which is the average of $\rho$ weighted by the flux of the slower element. Were $\rho$ below 49 at every moment, this average would be below 49 too. Hence $\rho$ must reach at least 49 at some time, but it may be lower at others.

A numerical case shows the size of the difference. Let $\rho=49\,[1+0.8\sin(12s)]$, with $s$ the square root of the elapsed fraction of the annealing time, and let the total flux fall as $1/L$. The lowest instantaneous ratio is 9.8. The ratio of the fluences is 29.8, and the marker position also gives 29.8. This lies well below 49, the centre of the oscillation, because for a given total flux $j_A+j_B$ the weight $j_B=(j_A+j_B)/(1+\rho)$ is largest when $\rho$ is small. These markers would end more than $1\ \mu\mathrm{m}$ from the edge, so the case does not contradict the bound.

\section*{The same result from Darken's equations}

Counting gives the ratio without any law of diffusion. Darken's equations reach it by another road and show how the markers drift. Take equal atomic volumes, let $c$ be the number of atoms per unit volume, and let $N$ be the atomic fraction of B. The compound exists over a narrow range of width $\Delta N$ around $N=1/2$. Take the intrinsic diffusivities $D_A$ and $D_B$ as constant across the compound. Since $\Delta N$ is small, little material is stored by composition changes inside the layer. The fluxes are then nearly uniform across it, and so is the gradient:
\begin{equation}
g=\frac{\partial N}{\partial x}\simeq\frac{\Delta N}{L}>0 .
\end{equation}
The intrinsic flux magnitudes are $j_A=cD_Ag$ and $j_B=cD_Bg$. A net flow of atoms to the right relative to the lattice must be balanced by a lattice drift to the left, so the lattice velocity is
\begin{equation}
v=\frac{j_B-j_A}{c}=(D_B-D_A)\,g .
\label{drift}
\end{equation}
It is negative when A is faster: the markers drift towards the A side.

In the frame where the total volume flow vanishes, B moves to the left with flux magnitude $c\tilde D g$. The interdiffusion coefficient is
\begin{equation}
\tilde D=(1-N)D_B+ND_A\simeq\tfrac12(D_A+D_B).
\end{equation}
At the A edge, $N$ jumps from 0 in the pure element to nearly $1/2$ in the compound. The arriving B must fill this jump as the edge advances to the left, so $\tfrac12c\,|\dot x_A|=c\tilde D g$. At the B edge $N$ jumps from nearly $1/2$ to 1, again a step of $1/2$, and that edge moves to the right at the same speed:
\begin{equation}
\dot x_A=-(D_A+D_B)\,g,\qquad \dot x_B=+(D_A+D_B)\,g .
\end{equation}
Subtracting the marker velocity (\ref{drift}) gives the growth on either side of the markers:
\begin{align}
\dot d&=v-\dot x_A=(D_B-D_A+D_A+D_B)\,g=2D_B\,g,\\
\dot L-\dot d&=\dot x_B-v=(D_A+D_B-D_B+D_A)\,g=2D_A\,g .
\end{align}
The two parts grow in the ratio $D_A/D_B$ at all times, so
\begin{equation}
\frac{L-d}{d}=\frac{D_A}{D_B},\qquad d=\frac{L}{1+D_A/D_B}.
\label{darken}
\end{equation}
Adding the two rates gives $\dot L=2(D_A+D_B)\Delta N/L$, and hence $L^2=4(D_A+D_B)\,\Delta N\,t$. The layer thickens parabolically while the relative position of the markers stays fixed.

The full moving-boundary problem was also solved numerically, without assuming uniform fluxes, for a composition range of 0.02 at.\%. Scaled to $L=50\ \mu\mathrm{m}$, diffusivity ratios of 20, 49 and 100 put the markers 2.381, 1.000 and $0.495\ \mu\mathrm{m}$ from the A edge. The ratio read from the markers agreed with the diffusivity ratio to within $0.2\,\%$ in each case. A couple with a ratio of 20 would thus fail the condition of the problem, and one with a ratio of 100 would meet it.

For unequal volumes the flux ratio and the diffusivity ratio differ. With partial molar volumes $\bar V_A$ and $\bar V_B$ in the compound, the concentrations obey $\bar V_A\,dC_A+\bar V_B\,dC_B=0$, so the gradients have magnitudes in the ratio $\bar V_B/\bar V_A$ and
\begin{equation}
\frac{j_A}{j_B}=\frac{D_A\bar V_B}{D_B\bar V_A}.
\end{equation}
The markers give the left-hand side at their own plane. If the diffusivities vary across the compound, the ratio elsewhere in the layer can be quite different. In the equal-volume model with $D_A/D_B$ falling from about 49 at the A-rich limit to about $1/49$ at the B-rich limit, there are two stable marker planes, about $1\ \mu\mathrm{m}$ from each edge, and B is the faster element over half of the layer. Grain boundaries add to both fluxes, so a diffusivity of the crystal itself cannot be read from the markers without knowing their share.

\section*{Solution of (b): the Al\,|\,AlSb\,|\,Sb couple}

Take A = Al and B = Sb, with $L=50\ \mu\mathrm{m}$ and $d=1\ \mu\mathrm{m}$. Equations (\ref{FA}) and (\ref{FB}), multiplied by Avogadro's constant, give
\begin{align}
F_{\rm Al}&=\frac{49\times10^{-4}\ \mathrm{cm}}{35\ \mathrm{cm^3/mol}}\,N_{\rm Av}
=8.43\times10^{19}\ \mathrm{atoms/cm^2},\\
F_{\rm Sb}&=\frac{1\times10^{-4}\ \mathrm{cm}}{35\ \mathrm{cm^3/mol}}\,N_{\rm Av}
=1.72\times10^{18}\ \mathrm{atoms/cm^2}.
\end{align}
The molar volumes are rough, so no more than the first two digits carry meaning.

For the displacement, keep the far end of the Al piece at rest. Let $x_A$ and $x_m$ be the positions of the Al edge of the layer and of the markers, both zero at the start. The Sb arriving at the Al edge is all bound into new compound there, which gives
\begin{equation}
\frac1V\frac{d}{dt}(x_m-x_A)=j_B .
\end{equation}
The Al piece loses atoms in two ways: $j_B$ to the compound formed at this edge, one Al for each arriving Sb, and $j_A$ to the stream crossing the layer. Since the edge recedes to the left,
\begin{equation}
-\frac1{V_A}\frac{dx_A}{dt}=j_A+j_B .
\end{equation}
Integrate, and use $F_A+F_B=L/V$, the sum of (\ref{FB}) and (\ref{FA}):
\begin{equation}
x_A=-V_A(F_A+F_B)=-\frac{V_A}{V}L,\qquad
x_m=x_A+d=d-\frac{V_A}{V}L .
\end{equation}
The thickness of Al consumed is $50\times10/35=14.3\ \mu\mathrm{m}$, and the markers have moved by
\begin{equation}
x_m=1-14.3=-13.3\ \mu\mathrm{m},
\end{equation}
that is, towards the far end of the Al piece.

The same count on the other side gives $50\times18/35=25.7\ \mu\mathrm{m}$ of Sb consumed. The couple lengthens by $50-14.3-25.7=10.0\ \mu\mathrm{m}$. This value, the consumed thicknesses and the marker displacement all assume that the whole expansion is taken up along $x$. They also inherit the rough molar volumes. The lengthening suffers most, being a small difference of large terms: with 18.2 and $34.8\ \mathrm{cm^3/mol}$ for Sb and AlSb it would be $9.5\ \mu\mathrm{m}$. This lengthening is about ten times the marker distance, yet it does not enter the flux ratio, since both parts of the layer are the same compound with the same $V$. The distance $d$ must be measured from the edge of the layer. Finding it from the ends of the couple would require volume changes known to much better than $1\ \mu\mathrm{m}$.

These displacements were tested by integrating the atom balances of both elements at both edges, with a constant flux ratio of 49 and a total flux falling as $1/L$. The marker distance, the marker displacement and the lengthening agreed with the formulas to within $0.001\ \mu\mathrm{m}$.

\section*{Solution of (c): how firm is 49?}

\textbf{Reading errors.} From (\ref{ratio}), $\partial r/\partial d=-L/d^2=-50$ per $\mu\mathrm{m}$ at $d=1\ \mu\mathrm{m}$, whereas $\partial r/\partial L=1/d=1$ per $\mu\mathrm{m}$. A small error in the marker distance thus counts about fifty times as much as an equal error in the layer thickness. If the true distance is $1.2\ \mu\mathrm{m}$, the ratio is $48.8/1.2=40.7$; if it is $0.8\ \mu\mathrm{m}$, the ratio is $49.2/0.8=61.5$. An error of $2\ \mu\mathrm{m}$ in $L$ moves the result no further than to 47 or 51. The markers themselves must be well below $1\ \mu\mathrm{m}$ in size for such a reading to have a clear meaning.

\textbf{Dissolved atoms.} Antimony that crosses the markers and then dissolves in the Al piece builds no compound, but it belongs to $F_B$. For a small atomic fraction $y$ spread evenly through an Al piece of thickness $H$, the dissolved amount is $yH/V_A$ per unit area. The count (\ref{FB}) becomes
\begin{equation}
F_B=\frac dV+\frac{yH}{V_A}=\frac{d+s}{V},\qquad s=yH\frac{V}{V_A},
\end{equation}
so that
\begin{equation}
r=\frac{L-d}{d+s}.
\label{dissolved}
\end{equation}
Take as trial values $y=0.01$ at.\% and $H=1000\ \mu\mathrm{m}$. Then $s=10^{-4}\times1000\times35/10=0.35\ \mu\mathrm{m}$, and the ratio falls to $49/1.35=36.3$. A very dilute solution matters because a thick piece of metal is compared with a very thin part of the layer. Aluminium dissolved in the Sb piece adds to $F_A$ instead and raises the ratio, so leaving it out keeps the estimate a lower bound. The uptake cannot exceed $F_B$, since all of it has crossed the markers. As it approaches $F_B$, $d$ shrinks to zero; if the Al piece can absorb Sb faster still, no compound survives on the Al side of the markers and (\ref{dissolved}) no longer applies. In the model of the next paragraph this point is reached at a solubility of about 0.033 at.\%.

The effect also appears in the Darken model with equal atomic volumes. The test used $D_A/D_B=49$, a compound range of 0.2 at.\%, a solubility of 0.01 at.\% B in a thick A piece, and a diffusivity of $300\,D_B$ there. The marker position alone suggested a ratio of 70.5, while the full inventory of atoms, dissolved B included, returned 49.0.

\textbf{Pores.} If a volume fraction $p$ of the thick part is empty, that part holds $(1-p)(L-d)/V$ moles, and the ratio is multiplied by $1-p$. With $p=5\,\%$ it becomes 46.5. Pores counted within the thin part act the other way, since they reduce $F_B$.

\textbf{Composition range.} The thin part lies at the A-rich limit, where $N\simeq\frac12-\frac12\Delta N$, while the thick part has an average close to $N=\frac12$. For equal atomic volumes the counts are $F_B\simeq c(\frac12-\frac12\Delta N)\,d$ and $F_A\simeq\frac12c(L-d)$. Hence $(L-d)/d\simeq r(1-\Delta N)$. For $\Delta N=1$ at.\% and a true ratio of 49, the numerical solution gives a marker reading of 48.5, as this estimate predicts. For this range, centred on 1:1, the reading errs on the low side and the bound remains safe. A range lying wholly on the B-rich side can make the reading slightly too high: for a compound that spans 50 to 51 at.\% B, a true ratio of 49 is read as 49.5.

\begin{center}
\begin{tabular}{lc}
\hline
Case ($L=50$, $d=1\ \mu$m unless stated) & Flux ratio \\
\hline
Ideal layer & 49 \\
True marker distance $1.2\ \mu$m & 40.7 \\
True layer thickness $48\ \mu$m & 47 \\
0.01 at.\% Sb in 1000 $\mu$m of Al & 36.3 \\
5\,\% pores in the thick part & 46.5 \\
$d=1.2\ \mu$m, dissolved Sb and pores & 29.9 \\
\hline
\end{tabular}
\end{center}

The last row combines a too small marker reading, dissolved Sb and pores. The error in $L$ is left out; a true thickness of $48\ \mu\mathrm{m}$ would lower the result a little further, to 28.7. Without it,
\begin{equation}
r=\frac{(50-1.2)(1-0.05)}{1.2+0.35}=29.9 .
\end{equation}

\textbf{The real couple.} AlSb suits the problem because it is equiatomic and is the one compound of its pair, so no second layer shares the growth. The molar volumes are rough typical values. The marker position is posed, not measured, and nothing here shows that Al is in fact the faster element in AlSb. The solubility and the porosity are trial sizes. Of the single effects tried here, dissolved Sb lowers the ratio most, from 49 to about 36, but this ranking depends on the trial sizes. An even filling of the Al piece is the extreme case and needs $Dt\gtrsim H^2$, with $D$ the diffusivity of Sb in Al. For a rough $D=5\times10^{-9}\ \mathrm{cm^2/s}$ and $H=1000\ \mu\mathrm{m}$ this takes about a month; after 100 h the same solubility gives only $s\approx0.16\ \mu\mathrm{m}$ and a ratio near 42, a smaller effect than the reading error. In a real couple the Sb content of the Al piece should therefore be checked. The large expansion on reaction may also crack the layer or bend the couple, and then a single cross-section need not represent the whole contact.

\section*{Answer}

For an ideal layer, the flux of the faster element past the markers has been at least 49 times that of the slower one, averaged over the growth as in (\ref{mean}); at the marker plane, the faster element is the one whose pure piece lies nearest the markers. If the diffusivity ratio varies with composition across the compound, the other element may be faster elsewhere in the layer, and a second marker plane may exist. If the marker reading, dissolved atoms and pores all act against the estimate with the trial sizes above, the ratio falls to about 30. The table in part (c) shows the separate effects.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (molar volumes are rough)
layer thickness: 50 um
largest marker distance from Al edge: 1 um
molar volume Al: 10 cm3/mol
molar volume Sb: 18 cm3/mol
molar volume AlSb: 35 cm3/mol
RESULT
minimum flux ratio, fast to slow: 49.0
share of flux carried by slow species: 2.0 %
Al fluence past markers: 8.43e+19 atoms/cm2
Sb fluence past markers: 1.72e+18 atoms/cm2
Al consumed: 14.3 um
Sb consumed: 25.7 um
lengthening of couple: 10.0 um
marker displacement seen from far Al end: -13.3 um
DARKEN SOLUTION, scaled to the same layer thickness
diffusivity ratio 20: marker distance 2.381 um
diffusivity ratio 49: marker distance 1.000 um
diffusivity ratio 100: marker distance 0.495 um
VARYING FLUX RATIO
lowest instantaneous ratio: 9.8
ratio of time-integrated fluxes: 29.8
ratio read from markers: 29.8
DISSOLUTION TEST (model couple, true ratio as in RESULT)
ratio read from markers alone: 70.5
ratio from full atom inventory: 49.0
NEGLECTED EFFECTS (trial sizes)
marker reading error: 0.2 um
ratio, markers farther / nearer: 40.7 / 61.5
layer thickness error: 2 um
ratio, layer thinner / thicker: 47.0 / 51.0
Sb dissolved in Al: 0.01 at.%
thickness of Al piece: 1000 um
dissolved Sb as AlSb thickness: 0.35 um
ratio with dissolved Sb: 36.3
pores in thick part: 5 %
ratio with pores: 46.5
marker ratio, 1 at.% composition range: 48.5
ratio, far reading + dissolved Sb + pores: 29.9
\end{verbatim}
